# Layer charges in a gated stack of decoupled Dirac layers: a program that tests the result

```python
"""Charges of N decoupled Dirac layers behind a gate, solved by a one-parameter march.

Result under test: with u_i the Fermi level above the Dirac point of layer i
(layer 1 faces the gate) and n_i its excess electron density,
    u_i - u_(i+1) = b * sum_(j>i) n_j,    V = u_1 + g * sum_j n_j,
has one solution for V > 0, and u_i and n_i fall away from the gate.
b = (e^2/eps0) d/kappa and g = (e^2/eps0) t/kappa_gate, in eV angstrom^2.
Internal units: eV, angstrom, electrons per angstrom^2. hv = hbar * velocity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.special import expit, spence

COULOMB = const.e / const.epsilon_0 * 1e10          # e^2/eps0 in eV angstrom
KB = const.k / const.e                              # eV/K
TO_1E12_CM2 = 1e4                                   # angstrom^-2 to 1e12 cm^-2

# Rough typical parameters of a twisted graphene stack under a hafnia-like gate
velocity = 1.0e6                                    # m/s
HV = const.hbar * velocity / const.e * 1e10         # eV angstrom
layers, spacing, kappa = 6, 3.35, 2.0
gate_thickness, kappa_gate, gate_voltage = 100.0, 20.0, 3.0
temperature = 300.0
KT = KB * temperature
B = COULOMB * spacing / kappa
G = COULOMB * gate_thickness / kappa_gate


def make_density(kt, hv=HV):
    """Excess electron density of one Dirac layer as an odd function of u."""
    def density(u):
        if kt == 0:
            return u * abs(u) / (np.pi * hv**2)
        x = abs(u) / kt
        if x < 1e-3:                                # avoids cancellation
            bracket = 2 * np.log(2) * x + x**3 / 12
        else:
            bracket = x * x / 2 + np.pi**2 / 6 + 2 * spence(1 + np.exp(-x))
        return float(np.sign(u) * 2 * kt**2 / (np.pi * hv**2) * bracket)
    return density


def march(u_far, count, density, b, cap=np.inf):
    """Build the stack from the far layer to the gate; None if u exceeds cap."""
    u, levels, charge = u_far, [u_far], density(u_far)
    for _ in range(count - 1):
        u = u + b * charge
        if u > cap:
            return None
        levels.append(u)
        charge += density(u)
    return levels[::-1], charge


def solve(voltage, count, density, b, g):
    """Bisect the far-layer level down to neighbouring floating-point numbers."""
    low, high, marches = 0.0, voltage, 0
    while True:
        middle = 0.5 * (low + high)
        if middle <= low or middle >= high:
            break
        trial = march(middle, count, density, b, voltage)
        marches += 1
        if trial is None or trial[0][0] + g * trial[1] > voltage:
            high = middle
        else:
            low = middle
    levels, _ = march(low, count, density, b)
    return np.array(levels), np.array([density(u) for u in levels]), marches


def first_share(voltage=gate_voltage, count=layers, kt=KT, hv=HV, b=B):
    n = solve(voltage, count, make_density(kt, hv), b, G)[1]
    return n[0] / n.sum()


warm = make_density(KT)
cold = make_density(0)
u, n, marches = solve(gate_voltage, layers, warm, B, G)
total = n.sum()
share = n / total

# Density formula against direct integration over electrons and holes
energy = np.linspace(0, 6, 24001)


def density_by_quadrature(level):
    occupation = expit((level - energy) / KT) - expit((-level - energy) / KT)
    return simpson(2 * energy / (np.pi * HV**2) * occupation, x=energy)


for level in (0.004, 0.03, 0.2, 0.7):
    assert abs(warm(level) / density_by_quadrature(level) - 1) < 1e-6
    slope = (density_by_quadrature(level + 1e-4)
             - density_by_quadrature(level - 1e-4)) / 2e-4
    capacitance = 4 * KT / (np.pi * HV**2) * np.log(2 * np.cosh(level / 2 / KT))
    assert abs(slope / capacitance - 1) < 1e-4

# Independent solution: nonlinear Poisson equation on a grid through the device
h = np.array([gate_thickness / 40] * 40 + [spacing / 4] * (4 * (layers - 1)) + [5.0] * 4)
eps = np.array([kappa_gate] * 40 + [kappa] * (4 * (layers - 1)) + [1.0] * 4)
stiffness = np.zeros((len(h) + 1, len(h) + 1))
for j, w in enumerate(eps / h):
    stiffness[j:j + 2, j:j + 2] += w * np.array([[1, -1], [-1, 1]])
sites = 40 + 4 * np.arange(layers)
potential = np.zeros(len(h) + 1)
potential[0] = gate_voltage
for _ in range(60):
    residual = stiffness @ potential
    jacobian = stiffness.copy()
    for site in sites:
        p = potential[site]
        residual[site] += COULOMB * density_by_quadrature(p)
        jacobian[site, site] += COULOMB * (density_by_quadrature(p + 1e-5)
                                           - density_by_quadrature(p - 1e-5)) / 2e-5
    step = np.linalg.solve(jacobian[1:, 1:], -residual[1:])
    potential[1:] += step
    if np.max(np.abs(step)) < 1e-11:
        break
poisson_difference = np.max(np.abs(potential[sites] - u))
assert poisson_difference < 1e-6

# Zero temperature: the solution is a minimum of band plus field energy minus the work of the gate source
u_cold, n_cold, _ = solve(gate_voltage, layers, cold, B, G)


def cold_energy(charges):
    beyond = np.cumsum(charges[::-1])[::-1]
    band = 2 / 3 * np.sqrt(np.pi) * HV * np.sum(charges**1.5)
    return band + G * beyond[0]**2 / 2 + B * np.sum(beyond[1:]**2) / 2 - gate_voltage * beyond[0]


for i in range(layers):
    shift = np.zeros(layers)
    shift[i] = 1e-3 * n_cold[i]
    gradient = (cold_energy(n_cold + shift) - cold_energy(n_cold - shift)) / (2 * shift[i])
    assert abs(gradient) < 1e-6
rng = np.random.default_rng(4)
for _ in range(200):
    trial_charge = n_cold * (1 + 0.2 * rng.uniform(-1, 1, layers))
    assert cold_energy(trial_charge) > cold_energy(n_cold)

# Ordering, lower bound on the gate-layer share, and monotonic march
for _ in range(40):
    kt_random = KB * rng.uniform(20, 500)
    b_random = B * rng.uniform(0.3, 3)
    f = make_density(kt_random)
    us, ns, _ = solve(rng.uniform(0.05, 5), int(rng.integers(2, 12)), f, b_random, G)
    assert np.all(np.diff(us) < 0) and np.all(np.diff(ns) < 0) and us[-1] > 0
    assert ns[0] / ns.sum() > b_random * ns[0] / (b_random * ns[0] + us[0])
voltages = []
for far in np.geomspace(1e-5, 0.2, 50):
    levels, charge = march(far, layers, warm, B)
    voltages.append(levels[0] + G * charge)
assert np.all(np.diff(voltages) > 0)
share_bound = B * n[0] / (B * n[0] + u[0])

# Zero-temperature share rises from equal sharing to complete concentration
scaled_shares = []
for far in np.geomspace(1e-6, 2.0, 60):
    w = np.array(march(far, layers, lambda z: z * z, 1.0)[0])
    scaled_shares.append(w[0]**2 / np.sum(w**2))
assert np.all(np.diff(scaled_shares) > -1e-14)
assert abs(scaled_shares[0] - 1 / layers) < 1e-4 and scaled_shares[-1] > 0.999

# Deep profile at zero temperature: w**(-1/2) grows by 1/sqrt(6) per layer
w = solve(0.05, 2000, lambda z: z * z, 1.0, 0.0)[0]
power_slope = (w[200]**-0.5 - w[100]**-0.5) / 100
assert abs(power_slope * np.sqrt(6) - 1) < 2e-3

# Thermal tail and weak-gating share
C0 = 4 * np.log(2) * KT / (np.pi * HV**2)
q = np.arccosh(1 + B * C0 / 2)
deep = solve(gate_voltage, 40, warm, B, G)[0]
assert abs(deep[21] / deep[20] / np.exp(-q) - 1) < 1e-4
weak_share = 2 * np.sinh(q / 2) * np.cosh((layers - 0.5) * q) / np.sinh(layers * q)
assert abs(first_share(voltage=1e-3) / weak_share - 1) < 1e-4
test_voltages = (0.01, 0.3, 1.0, 3.0)
warm_shares = [first_share(voltage=v) for v in test_voltages]
cold_shares = [first_share(voltage=v, kt=0) for v in test_voltages]
assert np.all(np.diff(warm_shares) > 0) and np.all(np.diff(cold_shares) > 0)

# Stability of ordinary charge mixing, tested on the full nonlinear iteration
index = np.arange(layers)
coulomb_matrix = G + B * np.minimum.outer(index, index)
capacitances = 4 * KT / (np.pi * HV**2) * np.log(2 * np.cosh(u / 2 / KT))
loop_gain = np.max(np.linalg.eigvals(capacitances[:, None] * coulomb_matrix).real)
mixing_limit = 2 / (1 + loop_gain)


def error_growth(mixing):
    start = 1e-6 * n * np.array([1, -0.5, 0.8, 0.3, -0.7, 0.6])
    charges = n + start
    for _ in range(800):
        levels = gate_voltage - coulomb_matrix @ charges
        charges = (1 - mixing) * charges + mixing * np.array([warm(v) for v in levels])
        growth = np.linalg.norm(charges - n) / np.linalg.norm(start)
        if growth > 1e3:
            break
    return growth


assert error_growth(0.9 * mixing_limit) < 1e-3
assert error_growth(1.1 * mixing_limit) > 1e3
assert error_growth(1.0) > 1e3

# Band curvature: honeycomb tight-binding contour and a count over the whole zone
bond = 1.42
lattice = np.sqrt(3) * bond
hopping = 2 * HV / (3 * bond)


def contour_density(level):
    angle = np.linspace(0, 2 * np.pi, 720, endpoint=False)
    low, high = np.zeros(720), np.full(720, 0.5)
    for _ in range(50):
        radius = (low + high) / 2
        kx = 4 * np.pi / (3 * lattice) + radius * np.cos(angle)
        ky = radius * np.sin(angle)
        band = hopping * abs(1 + np.exp(1j * kx * lattice)
                             + np.exp(1j * lattice * (kx / 2 + np.sqrt(3) * ky / 2)))
        low, high = np.where(band < level, radius, low), np.where(band < level, high, radius)
    return np.mean(radius**2) / np.pi


phase = np.exp(2j * np.pi * (np.arange(2000) + 0.37) / 2000)
inside = np.mean(abs(1 + phase[:, None] + phase[None, :]) < u[0] / hopping)
counted = 2 * inside / (np.sqrt(3) / 2 * lattice**2)
assert abs(counted / contour_density(u[0]) - 1) < 0.01
assert abs(contour_density(0.02) / cold(0.02) - 1) < 1e-3
curvature_change = contour_density(u[0]) / cold(u[0]) - 1

# Hybridisation with a twisted neighbour, including the interlayer bias
twist, coupling = 15.0, 0.11                        # degrees, eV; rough values
delta_k = 2 * 4 * np.pi / (3 * lattice) * np.sin(np.radians(twist / 2))
shifts = delta_k * np.array([[0, -1], [np.sqrt(3) / 2, 0.5], [-np.sqrt(3) / 2, 0.5]])


def twisted_layer(k_size, bias):
    """Mean velocity ratio and neighbour weight of the upper band of layer 1."""
    ratios, weights = [], []
    for angle in np.linspace(0, 2 * np.pi, 60, endpoint=False):
        k = k_size * np.array([np.cos(angle), np.sin(angle)])
        ham = np.zeros((8, 8), complex)
        ham[0, 1] = HV * (k[0] - 1j * k[1])
        for j, shift in enumerate(shifts):
            s = 2 + 2 * j
            p = k + shift
            ham[s, s] = ham[s + 1, s + 1] = bias
            ham[s, s + 1] = HV * (p[0] - 1j * p[1])
            turn = np.exp(2j * np.pi * j / 3)
            ham[0:2, s:s + 2] = coupling * np.array([[1, turn.conjugate()], [turn, 1]])
        values, vectors = np.linalg.eigh(ham, UPLO='U')
        ratios.append((values[4] - values[3]) / (2 * HV * k_size))
        weights.append(np.sum(abs(vectors[2:, 4])**2))
    return np.mean(ratios), np.mean(weights)


alpha2 = (coupling / (HV * delta_k))**2
assert abs(twisted_layer(1e-4, 0)[0] - (1 - 3 * alpha2) / (1 + 6 * alpha2)) < 1e-4
velocity_ratio, neighbour_weight = twisted_layer(u[0] / HV, u[0] - u[1])

# Gate field, tunnelling leakage and its voltage drop along the line
field = COULOMB * total / kappa_gate                # eV/angstrom
breakdown = 5.0                                     # MV/cm, rough
neutral_barrier, mass = 2.0, 0.2                    # eV, electron masses; rough
barrier = neutral_barrier - u[0]
assert 0 < barrier < field * gate_thickness         # triangular barrier applies
root = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-10
exponent = 4 * root * barrier**1.5 / (3 * field)
direct = quad(lambda x: 2 * root * np.sqrt(max(barrier - field * x, 0)), 0, barrier / field)[0]
assert abs(exponent / direct - 1) < 1e-6
leakage = (const.e**2 * (field * 1e10)**2 / (8 * np.pi * const.h * barrier)
           / mass * np.exp(-exponent)) * 1e-4       # A/cm^2
mobility, line_length = 1000.0, 1e5                 # cm^2/Vs, angstrom; rough
sheet_resistance = 1 / (const.e * total * 1e16 * mobility)
line_drop = leakage * (line_length * 1e-8)**2 / 2 * sheet_resistance
disorder = 0.5                                      # 1e12 cm^-2, rough

beta = B / (np.pi * HV**2)
u12, n12, _ = solve(gate_voltage, 12, warm, B, G)
print(f"Inputs: layers {layers}, spacing {spacing} angstrom, kappa {kappa}")
print(f"Gate: {gate_thickness:.0f} angstrom, kappa {kappa_gate:.0f}, {gate_voltage} V")
print(f"Velocity {velocity:.1e} m/s, hbar*v {HV:.4f} eV angstrom")
print(f"Temperature {temperature:.0f} K, kT {KT:.5f} eV")
print(f"b {B:.2f} eV angstrom^2, g {G:.2f} eV angstrom^2")
print(f"beta {beta:.4f} 1/eV, beta*u_1 {beta * u[0]:.4f}")
for i in range(layers):
    print(f"Layer {i + 1}: u {u[i]:.5f} eV, n {n[i] * TO_1E12_CM2:.4f} 1e12/cm2, share {100 * share[i]:.2f} %")
print(f"Total n {total * TO_1E12_CM2:.3f} 1e12/cm2 = {total * const.e * 1e22:.3f} uC/cm2")
print(f"Gate dielectric drop {G * total:.4f} V")
print(f"Lower bound on layer-1 share {100 * share_bound:.2f} %")
print(f"Marches used {marches}; largest difference from Poisson grid {poisson_difference:.1e} eV")
print(f"Twelve layers: u_1 {u12[0]:.5f} eV, layer-1 share {100 * n12[0] / n12.sum():.2f} %")
print(f"Twelve layers: total n {n12.sum() * TO_1E12_CM2:.3f} 1e12/cm2")
print(f"Twelve layers: share of layers 7-12 {100 * n12[6:].sum() / n12.sum():.2f} %")
for v, hot, zero in zip(test_voltages, warm_shares, cold_shares):
    print(f"Layer-1 share at {v:.2f} V: {100 * hot:.2f} % (300 K), {100 * zero:.2f} % (0 K)")
print(f"Weak-gating share at 300 K {100 * weak_share:.2f} %; equal share {100 / layers:.2f} %")
print(f"Thermal tail: q {q:.4f} per layer, decay length {spacing / q:.3f} angstrom")
print(f"Power-law slope {power_slope:.5f}, continuum {1 / np.sqrt(6):.5f} per layer")
print(f"Mixing: largest loop gain {loop_gain:.3f}, stability limit {mixing_limit:.4f}")
print(f"Band curvature changes n at u_1 by {100 * curvature_change:.2f} %")
print(f"Twist {twist:.0f} deg, coupling {coupling} eV, hbar*v*deltaK {HV * delta_k:.3f} eV")
print(f"Hybridisation: velocity change {100 * (velocity_ratio - 1):.2f} %")
print(f"Hybridisation: neighbour weight {100 * neighbour_weight:.2f} %")
print(f"Layer-1 share with hybridised velocity {100 * first_share(hv=HV * velocity_ratio):.2f} %")
for other in (1.0, 3.0):
    print(f"Layer-1 share for kappa {other:.0f}: {100 * first_share(b=B * kappa / other):.2f} %")
print(f"Layer-1 share for velocity +10 %: {100 * first_share(hv=1.1 * HV):.2f} %")
print(f"Layer-1 share at 380 K: {100 * first_share(kt=KB * 380):.2f} %")
print(f"Gate field {100 * field:.3f} MV/cm; rough breakdown {breakdown:.1f} MV/cm")
print(f"Gate field / breakdown field {100 * field / breakdown:.3f}")
print(f"Tunnelling: neutral barrier {neutral_barrier} eV, mass {mass} m_e")
print(f"Tunnelling: barrier {barrier:.3f} eV, exponent {exponent:.2f}")
print(f"Leakage estimate {leakage:.1e} A/cm2")
print(f"Line: length {line_length:.0e} angstrom, mobility {mobility:.0f} cm2/Vs")
print(f"Sheet resistance {sheet_resistance:.1f} ohm, leakage drop {line_drop:.1e} V")
print(f"Layers above rough disorder density {disorder} 1e12/cm2: {np.sum(n * TO_1E12_CM2 > disorder)}")
print("OK")
```

Running it gives:

```
Inputs: layers 6, spacing 3.35 angstrom, kappa 2.0
Gate: 100 angstrom, kappa 20, 3.0 V
Velocity 1.0e+06 m/s, hbar*v 6.5821 eV angstrom
Temperature 300 K, kT 0.02585 eV
b 303.09 eV angstrom^2, g 904.76 eV angstrom^2
beta 2.2269 1/eV, beta*u_1 1.1320
Layer 1: u 0.50834 eV, n 19.1471 1e12/cm2, share 69.53 %
Layer 2: u 0.25397 eV, n 4.9005 1e12/cm2, share 17.79 %
Layer 3: u 0.14813 eV, n 1.7730 1e12/cm2, share 6.44 %
Layer 4: u 0.09603 eV, n 0.8343 1e12/cm2, share 3.03 %
Layer 5: u 0.06922 eV, n 0.5003 1e12/cm2, share 1.82 %
Layer 6: u 0.05757 eV, n 0.3844 1e12/cm2, share 1.40 %
Total n 27.540 1e12/cm2 = 4.412 uC/cm2
Gate dielectric drop 2.4917 V
Lower bound on layer-1 share 53.31 %
Marches used 59; largest difference from Poisson grid 1.3e-13 eV
Twelve layers: u_1 0.50812 eV, layer-1 share 69.46 %
Twelve layers: total n 27.542 1e12/cm2
Twelve layers: share of layers 7-12 1.54 %
Layer-1 share at 0.01 V: 33.49 % (300 K), 21.25 % (0 K)
Layer-1 share at 0.30 V: 44.21 % (300 K), 45.77 % (0 K)
Layer-1 share at 1.00 V: 57.97 % (300 K), 58.67 % (0 K)
Layer-1 share at 3.00 V: 69.53 % (300 K), 69.73 % (0 K)
Weak-gating share at 300 K 33.46 %; equal share 16.67 %
Thermal tail: q 0.3969 per layer, decay length 8.440 angstrom
Power-law slope 0.40824, continuum 0.40825 per layer
Mixing: largest loop gain 18.014, stability limit 0.1052
Band curvature changes n at u_1 by 0.46 %
Twist 15 deg, coupling 0.11 eV, hbar*v*deltaK 2.926 eV
Hybridisation: velocity change -1.36 %
Hybridisation: neighbour weight 0.90 %
Layer-1 share with hybridised velocity 69.78 %
Layer-1 share for kappa 1: 80.18 %
Layer-1 share for kappa 3: 62.28 %
Layer-1 share for velocity +10 %: 67.75 %
Layer-1 share at 380 K: 69.41 %
Gate field 2.492 MV/cm; rough breakdown 5.0 MV/cm
Gate field / breakdown field 0.498
Tunnelling: neutral barrier 2.0 eV, mass 0.2 m_e
Tunnelling: barrier 1.492 eV, exponent 22.34
Leakage estimate 6.4e-03 A/cm2
Line: length 1e+05 angstrom, mobility 1000 cm2/Vs
Sheet resistance 226.6 ohm, leakage drop 7.2e-07 V
Layers above rough disorder density 0.5 1e12/cm2: 5
OK
```
